Thickness of the ion-matrix layer in plasma implantation, derived twice, part 2

A flat electrode in a plasma is pulsed to a high negative voltage. Electrons leave quickly, while the heavy ions at first stay, forming a layer of bare positive charge, the ion matrix. The problem is to find its thickness.

All quantities depend only on x, the distance from the electrode, with the plasma at x > 0. The layer's edge is at s, and n is the ion density before the pulse. V is the positive magnitude of the voltage between electrode and plasma. The potential φ is zero in the undisturbed plasma, so φ(0) = −V, and the field is E = −dφ/dx. Further, e is the elementary charge (positive), ε₀ the vacuum permittivity, m the electron mass, and T the electron temperature expressed in volts. Equations are in SI units.

The first derivation integrates Poisson's equation,

d²φ/dx² = −ρ/ε₀,

where ρ is the charge density, with φ(s) = 0 and E(s) = 0. For uniform, motionless ions it gives the ideal thickness

s₀ = √(2ε₀V/(e n)).

The second derivation pairs each thin sheet of layer charge with an equal and opposite charge on the electrode. Adding the voltages of these plane capacitors gives the moment rule, valid also for non-uniform density n(x):

V = (e/ε₀) ∫₀ˢ x n(x) dx.

The Debye length is

λ = √(ε₀T/(e n)),

and the electron plasma frequency ωₑ is defined by ωₑ² = e²n/(ε₀m). If the wall charge (the charge on the electrode) rises linearly in a time t_r, undamped electrons end up oscillating about their static place with an amplitude of at most 2s₀/(ωₑt_r), which is 3.5% of s₀ for t_r = 10 ns.

For warm electrons in equilibrium, with density n exp(φ/T), the "charge thickness" is that of a fully bare layer with the same net charge.

The example has V = 20 kV, n = 10¹⁰ cm⁻³ and T = 3 V, so s₀ = 14.87 mm, λ = 0.129 mm and 1/ωₑ = 0.177 ns.

**Ions that are not uniform**

The moment rule shows at once which irregularities matter. Charge near the electrode has little weight and charge near the edge has much.

Before the pulse, an electrode in a plasma already has a thin sheath, where ions are fewer than in the bulk. As an extreme case, let there be no ions at all for x < d and the full density n beyond. The rule gives

(s² − d²)/2 = s₀²/2, so s = √(s₀² + d²).

With d = 5λ = 0.644 mm, the edge moves out by 0.094% of s₀. The gap is 4% of the layer, but its effect goes with the square of that ratio and is halved by the root.

A density dip that reaches farther is more serious. In front of the thin sheath there is usually a presheath, a region in which ions are accelerated towards the wall and the density is lowered. For cold ions and no collisions, the Bohm condition asks for a potential drop of T/2 there, and Boltzmann electrons then have the density n exp(−1/2) = 0.607 n. As a model profile take

n(x) = n[1 − b exp(−x/L)], with b = 1 − exp(−1/2) = 0.393,

where n now means the bulk density and L = 10 mm is a chosen recovery length. Integration by parts gives

∫₀ˢ x exp(−x/L) dx = L² − L(L + s) exp(−s/L),

and the rule becomes

s²/2 − b[L² − L(L + s) exp(−s/L)] = s₀²/2.

The numerical solution is s = 16.1 mm, which is 8.2% more than s₀. Direct integration of Poisson's equation with the same profile gave the same edge to 1 part in 10⁶, a test of the moment rule for a density that is not uniform. If the presheath were much longer than the layer, the density would be near 0.607 n throughout, and s would approach s₀/√0.607 = 1.28 s₀. The n in the formula should therefore be the density where the layer forms, which may differ from a value measured deep in the plasma.

Negative ions are a second reason to read n with care. Neutrality before the pulse means that the positive ions balance the electrons and the negative ions together. Negative ions are heavy too, and they remain when the electrons leave. The net charge density left behind is e times the density of positive ions minus that of negative ions, which equals e times the former electron density. If negative ions make up 10% of the positive ones, with the positive density held fixed, the layer is thicker by the factor 1/√0.9, or 5.4%.

**How long the ions stay in place**

For moving ions, label each one by its starting position a, and let x(a,t) be its position later. Let the ions have mass M and start from rest with uniform density n. An ion feels the field produced by the bare charge between it and the edge. As long as ions keep their order, this charge is e n(s − a) per area, and

d²x/dt² = −ωᵢ²(s − a), with ωᵢ² = e²n/(ε₀M).

An ion beyond the edge, a > s, feels no force. At every moment the pull towards the wall is at least as strong on an ion with smaller a as on one with larger a. No ion can therefore overtake another, and the assumption is consistent.

The moment rule holds at each instant, since the electrons adjust much faster than the ions move. Ions that have moved towards the wall have lost weight, and if the voltage is kept up, the edge must uncover new ions to make good the loss. Define the total displacement

D(t) = ∫₀ˢ (a − x) da.

The number of ions per area in an interval da is n da, so the moment of the layer is n∫x da = n(s²/2 − D). Let the instantaneous voltage be V multiplied by a factor v(t). The rule then reads

s²/2 − D = v s₀²/2.

One small error is accepted here. Ions that have reached the wall should be left out, while D treats them as if they had passed through it. At early times an ion starting near the wall moves by about ωᵢ²t²s₀/2. The ions lost come from a strip of this width, and their wrongly counted positions are at most of this size, so the error in the moment is of order (ωᵢt)⁴. It does not affect the leading term.

To find D, differentiate it twice. The moving upper limit adds nothing, because an ion at the edge has neither displacement nor velocity. What remains is the integral of the acceleration towards the wall:

d²D/dt² = ωᵢ² ∫₀ˢ (s − a) da = ωᵢ² s²/2.

First take a constant voltage, v = 1, with the layer fully formed at t = 0. To leading order s on the right side can be replaced by s₀, so that D = ωᵢ²s₀²t²/4. Then

s² = s₀² + 2D = s₀²(1 + ωᵢ²t²/2), so s ≈ s₀(1 + ωᵢ²t²/4).

For O⁺ ions at this density 1/ωᵢ = 30.3 ns. The edge has moved out by 1% when ωᵢ²t²/4 = 0.01, that is at t = 0.2/ωᵢ = 6.1 ns. A simulation with ion sheets, which removes ions at the wall, gave a growth of 0.2486% at ωᵢt = 0.1. The leading-order law gives 0.2500%.

Now let the voltage rise linearly from zero to V in a time t_r, so that v = t/t_r. To leading order the edge follows s² = s₀²t/t_r, and

d²D/dt² = ωᵢ² s₀² t/(2t_r).

Two integrations from rest give D = ωᵢ²s₀²t³/(12t_r). At the end of the rise, t = t_r, this is D = ωᵢ²s₀²t_r²/12, and the moment rule with v = 1 yields

s ≈ s₀(1 + ωᵢ²t_r²/12).

The coefficient is three times smaller than for a constant voltage over the same time, because the layer is thin and the forces are weak during much of the rise. For t_r = 10 ns, ωᵢt_r = 10/30.27 = 0.330, and the formula gives 1.009 s₀. The simulation with a linear rise also gives 1.009 s₀.

For longer rises ωᵢt_r exceeds 1 and the expansion cannot be used. The simulation then gives 1.25 s₀ = 18.5 mm for 100 ns, and 2.20 s₀ = 32.7 mm for 1000 ns. The final voltage and the initial density are the same in all three cases.

The ideal layer thus needs a rise time that is short compared with 30 ns and, unless the electron oscillation is damped, long compared with the response time of the electrons. For a prescribed wall charge that response time is 0.18 ns. At 10 ns the electrons end within 3.5% of s₀ from their static place if the wall charge rises linearly, and the ions widen the layer by 0.9% if the voltage rises linearly. These are two different pulse shapes, because the wall charge of the static layer grows as the square root of the voltage. The electron bound therefore does not carry over to a linear voltage rise. With a prescribed voltage, a field in the plasma takes up part of the voltage while the electrons move. Let the opposite wall be at distance ℓ, and let the electrons be displaced by ξ. The bare layer then holds the voltage e n ξ²/(2ε₀), and the rest of V is spread over ℓ as a uniform field, so that

d²ξ/dt² = ωₑ²(s₀² − ξ²)/(2ℓ).

Close to ξ = s₀ this describes an oscillation at the frequency ωₑ√(s₀/ℓ), which for ℓ = 100 mm is 2.6 times slower than ωₑ. The window is therefore narrower. A numerical solution for this ℓ and a linear voltage rise in 10 ns, with the loss of electrons at the opposite wall included, leaves an oscillation of more than a tenth of s₀. Without damping, such a pulse does not come close to the ideal layer, and the 0.9% above describes the ion motion alone, for electrons that follow the voltage at once. The two time scales are separated because the ion is so much heavier than the electron: the ratio of 1/ωᵢ to 1/ωₑ is √(M/m), about 171 for O⁺.

**Beside a real implanter**

The example is modelled on plasma immersion implantation from an oxygen plasma. Its voltage, density and electron temperature are rough typical values for such equipment. The pure O⁺ composition is an idealisation. Oxygen plasmas also contain O₂⁺, and negative ions in a share that depends on the operating conditions. If all the positive ions were O₂⁺, s₀ would be unchanged and the ion time would be longer by the factor √2. Of the effects estimated here, a slow pulse can change the result most. High-voltage pulses commonly rise in very roughly 0.1 to 1 µs, so the 10 ns case is unusually fast. In the simulation, rises of 100 and 1000 ns leave the edge 25% and 120% beyond s₀ when full voltage is reached. For such a pulse s₀ is a useful scale of length, but the motionless ion matrix at full voltage is not a stage that the model passes through. These figures still leave out the drift of the ions towards the electrode before the pulse, collisions with gas, electrons released from the electrode by ion impact, and the finite size of the target. For a disc of 100 mm radius, s₀ is 15% of the radius. The planar result is then meant for the central region, and the change near the rim has not been estimated here.

**What each derivation assumes**

Both derivations rest on electrostatics in one dimension, and both need a plasma without field beyond the edge. They are two readings of one law, as a short calculation shows. Multiply Poisson's equation by x and integrate by parts over the layer:

∫₀ˢ x (d²φ/dx²) dx = [x dφ/dx]₀ˢ − [φ]₀ˢ.

The first bracket vanishes at the wall because x = 0, and at the edge because the field is zero. The second is φ(s) − φ(0) = V. The right side is therefore −V. On the left, d²φ/dx² = −e n(x)/ε₀, and the moment rule follows.

The shared condition at the edge is essential. Suppose that a field of magnitude E_s, directed towards the wall, remained at x = s. It would add the voltage E_s s, and the relation would become

V = E_s s + e n s²/(2ε₀).

For the same V the layer would be thinner than s₀. In the first derivation the condition enters as a constant of integration. In the second it enters earlier, as the statement that the wall charge balances the layer charge, without which the pairing would leave some charge over.

The derivations differ in what must be known beforehand. The first, in the form used for s₀, takes a uniform density and returns the field and the potential at every point. It can also be extended to a charge density that depends on the potential, as the treatment of warm electrons showed. The second accepts any density that is known as a function of position, and it gives the thickness without the potential profile. That makes it the better tool for density dips and moving ions. For warm electrons it remains true if n(x) is replaced by the net density of positive charge and the integral is carried far into the plasma. It is then not sufficient by itself, because the electron density depends on the potential that has yet to be found.

Neither derivation contains time. That the electrons have settled and the ions have not yet moved is an input to both, and the two plasma frequencies give the basic time scales for judging whether a given pulse allows it. Most of the values used here are collected in the numerical output below.

Calculated quantities

```
INPUTS (rough typical values)
voltage magnitude: 20.0 kV
ion density: 1.00e+10 cm^-3
electron temperature: 3.0 eV
O+ ion mass: 15.998 u
ION-MATRIX LAYER
thickness from formula: 14.868 mm = 1.4868 cm
thickness from Poisson root search: 14.868 mm
wall field magnitude: 26.90 kV/cm
potential at half depth: -5.000 kV
bare ions per area: 1.487e+10 cm^-2
TIME WINDOW
1/omega for electrons: 0.1773 ns
1/omega for O+ ions: 30.27 ns
electron quarter period: 0.278 ns
electron shift at quarter period: 1.000 s0
electron shift at half period: 2.000 s0
ion motion widens layer by 1% after: 6.05 ns
simulated growth at omega_i t = 0.1: 0.2486 %
early-law growth at same time: 0.2500 %
NEGLECTED EFFECTS
Debye length: 0.1288 mm
warm-electron change of charge thickness: -0.0075 %
edge width, 10 to 90% electron density: 0.444 mm
edge width in Debye lengths: 3.45
presheath wall density / bulk density: 0.607
presheath recovery length: 10.0 mm
thickness with presheath dip: 16.08 mm
change due to presheath dip: 8.2 %
ion-free gap of 5 Debye lengths: 0.644 mm
change due to that gap: 0.094 %
negative-ion share of positive ions: 10 %
change due to negative ions: 5.4 %
eV / electron rest energy: 3.91 %
electrode radius: 100 mm
thickness / electrode radius: 0.149
EDGE AT END OF LINEAR VOLTAGE RISE, MOVING O+ IONS
rise 10 ns: 1.009 s0 = 15.0 mm
rise 100 ns: 1.248 s0 = 18.5 mm
rise 1000 ns: 2.202 s0 = 32.7 mm
```
